# Baliga's resistance of a wide drift layer in an anisotropic crystal

## A lateral current that costs nothing

Take a drift layer 8.0 µm thick, designed to block 1200 V, with rough parameters of monoclinic Ga$_2$O$_3$. In the on state the current density has a lateral component equal to 6.9 % of its normal component, because the crystal axes are tilted with respect to the layer. The specific resistance is 1.606 mΩ cm². If one assumes instead that lateral current and lateral electric flux are suppressed, the same voltage and the same normal component of the peak field give 1.638 mΩ cm², which is 2.0 % more. Why does a layer with a sideways current have the lower resistance, and which tensor components determine it?

## Assumptions and notation

The layer occupies $0<z<W$. Its unit normal $\mathbf n$ points along $+z$, from the anode to the heavily doped substrate, and its lateral size is $L\gg W$. The donor density $N$ is uniform and all donors are ionized. Both faces are equipotentials.

The permittivity tensor $\boldsymbol\varepsilon$ and the electron mobility tensor $\boldsymbol\mu$ are symmetric and positive definite, with no magnetic field applied. They enter through

$$\mathbf D=\boldsymbol\varepsilon\mathbf E,\qquad \mathbf J=qN\boldsymbol\mu\mathbf E,$$

where $q>0$ is the elementary charge. The second relation is Ohm's law at low field; diffusion is neglected. The subscript $n$ denotes the normal direction and $t$ the lateral directions, so that

$$\varepsilon_{nn}=\mathbf n\cdot\boldsymbol\varepsilon\mathbf n,\qquad \mu_{nn}=\mathbf n\cdot\boldsymbol\mu\mathbf n .$$

The largest field the design permits is $E_c(\mathbf n)$. It is a separate input, may depend on direction, and is not determined by these two tensors. The result to be shown is

$$R=\frac{4V_B^2}{\varepsilon_{nn}\,\mu_{nn}\,E_c(\mathbf n)^3}, \tag{1}$$

where $V_B$ is the blocking voltage and $R$ is resistance times area.

## The field is normal to the layer

Far from the side edges nothing depends on the lateral position $x$. The $y$ component of $\nabla\times\mathbf E=0$ is

$$\partial_zE_x-\partial_xE_z=0 .$$

The second term vanishes, so $E_x$ does not depend on $z$. At an equipotential face $E_x=0$, and therefore $E_x=0$ throughout the interior. The same argument removes $E_y$. Thus $\mathbf E$ is parallel to $\mathbf n$ in both the blocking and the conducting state. The vectors $\mathbf D$ and $\mathbf J$ need not be.

How far is "far from the edges"? Consider a straight edge along $y$. The difference $u$ between the true potential and the one-dimensional potential vanishes on both faces and obeys

$$\varepsilon_{tt}\,\partial_x^2u+2\varepsilon_{tn}\,\partial_x\partial_zu+\varepsilon_{nn}\,\partial_z^2u=0 .$$

Insert $u=e^{-sx}e^{rz}$, with $x$ measured inward from the edge:

$$\varepsilon_{nn}r^2-2\varepsilon_{tn}sr+\varepsilon_{tt}s^2=0,
\qquad r=\frac{s}{\varepsilon_{nn}}\left(\varepsilon_{tn}\pm i\sqrt\Delta\right),$$

where $\Delta=\varepsilon_{tt}\varepsilon_{nn}-\varepsilon_{tn}^2>0$. The combination that vanishes at $z=0$ is

$$u=e^{-sx}\,e^{\varepsilon_{tn}sz/\varepsilon_{nn}}\sin\!\left(\frac{s\sqrt\Delta}{\varepsilon_{nn}}z\right).$$

It also vanishes at $z=W$ if $s\sqrt\Delta\,W/\varepsilon_{nn}=m\pi$ with $m=1,2,\dots$ The slowest decay, $m=1$, has the length

$$\frac1s=\frac{W\sqrt\Delta}{\pi\varepsilon_{nn}} . \tag{2}$$

For an isotropic crystal this is $W/\pi$. In the blocking state this assumes that the layer stays fully depleted near the edge. In the on state the same formula holds with $\boldsymbol\mu$ in place of $\boldsymbol\varepsilon$. The exponential factor in $z$ also shifts the disturbance sideways, by up to $W|\varepsilon_{tn}|/\varepsilon_{nn}$, or $W|\mu_{tn}|/\mu_{nn}$ in the on state. A layer is wide when $L$ is much larger than both the decay lengths and these shifts.

## The blocking state contains $\varepsilon_{nn}$

In reverse bias the field points from the positive donors toward the anode, so $E_z<0$. Let $F=-E_z\ge0$ be its magnitude. Since $\mathbf E$ has no lateral part,

$$D_z=\varepsilon_{nn}E_z=-\varepsilon_{nn}F,\qquad D_x=\varepsilon_{tn}E_z .$$

In Gauss's law, $\partial_xD_x+\partial_yD_y+\partial_zD_z=qN$, the first two terms vanish because $D_x$ and $D_y$ do not vary laterally. What remains is

$$\frac{dF}{dz}=-\frac{qN}{\varepsilon_{nn}} .$$

Baliga's design is just fully depleted at $V_B$, so $F(W)=0$. Integration gives $F(z)=qN(W-z)/\varepsilon_{nn}$. The peak lies at the anode and is set equal to the permitted field:

$$E_c=\frac{qNW}{\varepsilon_{nn}} . \tag{3}$$

The voltage is the area of the triangular field profile, $V_B=\int_0^WF\,dz=E_cW/2$. Hence

$$W=\frac{2V_B}{E_c},\qquad N=\frac{\varepsilon_{nn}E_c}{qW}=\frac{\varepsilon_{nn}E_c^2}{2qV_B}. \tag{4}$$

The thickness contains no permittivity. The permittivity acts by setting how much donor charge the layer may hold, and $\varepsilon_{nn}$ alone converts that charge into a field gradient.

## The conducting state contains $\mu_{nn}$

With the layer undepleted and a small voltage $V$ across it, current conservation reduces to $dJ_n/dz=0$. Since $J_n=qN\mu_{nn}E$, the field is uniform and equals $V/W$. Therefore

$$R=\frac{V}{J_n}=\frac{W}{qN\mu_{nn}} . \tag{5}$$

Insertion of (4) gives

$$R=\frac{2V_B}{E_c}\cdot\frac{1}{q\mu_{nn}}\cdot\frac{2qV_B}{\varepsilon_{nn}E_c^2}
=\frac{4V_B^2}{\varepsilon_{nn}\mu_{nn}E_c^3},$$

which is (1).

The lateral current $J_t=qN\mu_{tn}E$ is present but does not appear in $R$. The power density is $\mathbf J\cdot\mathbf E=J_nE$, because no lateral field acts on the lateral current. Geometrically, the current crosses the layer at a slant and leaves it displaced sideways by $W\mu_{tn}/\mu_{nn}$. In a wide layer this displacement matters near the side edges, where the slanted flow meets a wall.

## The opposite limit: a narrow pillar

Now let $L\ll W$, with insulating side walls. Away from the contacts the walls enforce $\mathbf J_t=0$, so a lateral field must build up:

$$\boldsymbol\mu_{tt}\mathbf E_t+\boldsymbol\mu_{tn}E_n=0
\quad\Rightarrow\quad
\mathbf E_t=-\boldsymbol\mu_{tt}^{-1}\boldsymbol\mu_{tn}E_n .$$

The normal current is then $J_n=qN\mu_{\rm pillar}E_n$, with

$$\mu_{\rm pillar}=\mu_{nn}-\boldsymbol\mu_{nt}\boldsymbol\mu_{tt}^{-1}\boldsymbol\mu_{tn}
=\frac{1}{(\boldsymbol\mu^{-1})_{nn}}\le\mu_{nn}. \tag{6}$$

The second equality follows from $\mathbf E=\boldsymbol\mu^{-1}\mathbf J/(qN)$ with $\mathbf J=J_n\mathbf n$, whose normal component is $E_n=(\boldsymbol\mu^{-1})_{nn}J_n/(qN)$. The inequality holds because $\boldsymbol\mu_{tt}$ is positive definite.

The two limits differ in what the boundary fixes. Wide contacts set the lateral field to zero; narrow walls set the lateral current to zero. The permittivity changes in the same way if no electric flux leaves through the walls. A real pillar surrounded by another dielectric need not meet that condition.

## Finite width

Write $\boldsymbol\sigma=qN\boldsymbol\mu$, let $A$ be the area, and let $G$ be the conductance per area. Two minimum principles enclose $G$.

**Upper bound.** At voltage $V$ the true potential $\phi$ minimizes $\int\nabla\phi\cdot\boldsymbol\sigma\nabla\phi\,d^3r$, and the minimum is $GAV^2$. To see this, add a variation $\delta$ that vanishes on the contacts. The cross term $2\int\nabla\delta\cdot\boldsymbol\sigma\nabla\phi\,d^3r$ is zero after integration by parts, since the current has no divergence and does not cross the walls. The remaining term is not negative. The linear trial potential gives $GAV^2\le\sigma_{nn}(V/W)^2AW$, so

$$G\le\frac{\sigma_{nn}}{W}. \tag{7}$$

**Lower bound.** Among divergence-free currents that carry a total $I$ and do not cross the walls, the true one minimizes $\int\mathbf J\cdot\boldsymbol\sigma^{-1}\mathbf J\,d^3r$, with minimum $I^2/(GA)$. A variation $\mathbf j$ carries no net current, so its cross term $-2\int\mathbf j\cdot\nabla\phi\,d^3r$ vanishes between equipotential contacts. The trial current $\mathbf J=(I/A)\mathbf n$ gives

$$\frac1G\le W(\boldsymbol\sigma^{-1})_{nn}. \tag{8}$$

The wide and narrow limits are therefore upper and lower bounds on the conductance per area at every width.

**Approach to the wide limit.** For a strip of width $L$, long in a direction $y$ that is a principal axis of $\boldsymbol\sigma$, take the trial current

$$J_x=J_t\chi(x),\qquad J_z=J_n-J_t\,z\,\chi'(x),$$

where $J_t/J_n=\sigma_{tn}/\sigma_{nn}$. The function $\chi$ is zero at both walls, rises linearly to one within a distance $W$, and equals one between. The divergence is $J_t\chi'-J_t\chi'=0$. No current crosses the walls, and the total current per unit length is $J_nL$, because $\int\chi'dx=0$. In the middle the dissipation density is $J_n^2/\sigma_{nn}$. In the two edge strips $|z\chi'|\le1$, so the dissipation density there is at most a fixed multiple of $J_n^2/\sigma_{nn}$. The edge strips fill a fraction $2W/L$ of the layer, so

$$\frac{W}{\sigma_{nn}}\le\frac1G\le\frac{W}{\sigma_{nn}}\left[1+O(W/L)\right]. \tag{9}$$

A strongly anisotropic case shows the size of these effects. Take $\sigma_{tt}=3$, $\sigma_{tn}=1.2$, $\sigma_{nn}=1$ and $W=1$ in dimensionless units. The pillar limit is $1-1.2^2/3=0.52$. A two-dimensional finite-element solution with insulating side walls gives $G=0.974$ at $L/W=20$ and $0.522$ at $L/W=0.02$. With 16 cells across the layer, the relative deficit from the wide limit is $0.506\,W/L$ at both $L/W=10$ and $20$. The field is singular at two of the corners, so the mesh converges slowly; refinement raises the coefficient to $0.515$. This is consistent with the bound (9). The proportionality arises because each edge, once far from the other, lowers the total current by an amount that does not depend on $L$.

## A thinner layer with punch-through

Complete depletion exactly at $V_B$ is a design choice and does not give the least resistance. Let the field still be positive at the substrate. Then

$$V_B=E_cW-\frac{qNW^2}{2\varepsilon_{nn}},\qquad
N=\frac{2\varepsilon_{nn}(E_cW-V_B)}{qW^2}.$$

Equation (5) becomes, with $w=E_cW/V_B$,

$$R=\frac{W^3}{2\varepsilon_{nn}\mu_{nn}(E_cW-V_B)}
=\frac{V_B^2}{2\varepsilon_{nn}\mu_{nn}E_c^3}\,\frac{w^3}{w-1},\qquad 1<w\le2 .$$

The derivative of the last factor is $w^2(2w-3)/(w-1)^2$. It is negative below $w=3/2$ and positive above, so the minimum lies at $w=3/2$, where the factor is $27/4$:

$$W=\frac{3V_B}{2E_c},\qquad R_{\min}=\frac{27}{8}\,\frac{V_B^2}{\varepsilon_{nn}\mu_{nn}E_c^3}. \tag{10}$$

At $w=2$ the factor is 8 and Baliga's prefactor 4 returns. The optimum lowers $R$ by the ratio $27/32$, for fixed $V_B$, fixed mobility and an $E_c$ that does not change with doping or thickness. The tensor components are the same. This is the minimum among uniformly doped layers; a graded doping with $N\propto1/F$ lowers the prefactor further, from $27/8$ to 3, at the same thickness.

## Worked example: a 1.2 kV Ga$_2$O$_3$ layer

Monoclinic symmetry makes the direction perpendicular to the mirror plane a principal axis of both tensors. Within the plane it does not fix the principal axes, and those of $\boldsymbol\varepsilon$ and $\boldsymbol\mu$ may differ. Let the layer normal lie in this plane. The perpendicular direction then decouples.

The in-plane principal values are 10 and 13 for the relative permittivity, and 150 and 130 cm²/Vs for the mobility. The first axes lie at 35° and 55° from the normal, on the same side of it. The values are rough; the angles are chosen for illustration. Projection on the normal gives

$$\varepsilon_{nn}/\varepsilon_0=10\cos^2 35^\circ+13\sin^2 35^\circ=10.99,$$

$$\mu_{nn}=150\cos^2 55^\circ+130\sin^2 55^\circ=136.6\ \text{cm}^2/\text{Vs}.$$

The off-diagonal components are $-1.41$ and $9.40$ cm²/Vs, and the lateral ones are $12.01$ and $143.4$ cm²/Vs. With $E_c=3.0$ MV/cm, equation (4) gives

$$W=\frac{2\times1200\ \text V}{3.0\times10^6\ \text{V/cm}}=8.0\ \mu\text m,\qquad N=2.28\times10^{16}\ \text{cm}^{-3},$$

and (5) gives

$$R=\frac{8.0\times10^{-4}\ \text{cm}}{q\,(2.28\times10^{16}\ \text{cm}^{-3})(136.6\ \text{cm}^2/\text{Vs})}=1.61\ \text{m}\Omega\,\text{cm}^2=1.61\times10^{-3}\ \Omega\,\text{cm}^2 .$$

The current ratio is $9.40/136.6=0.069$, so the current is displaced by 0.55 µm in crossing the layer. For a strip 1 mm wide, the finite-element solution scaled with $W/L$ gives an edge deficit of 20 parts per million.

The pillar values from (6) are $10.99-1.41^2/12.01=10.82$ and $136.6-9.40^2/143.4=136.0$ cm²/Vs. Used in (1), they raise $R$ by 1.5 % and 0.5 %, which together make the 2.0 % of the opening. This comparison extends the one-dimensional pillar profile up to the anode and holds its normal field there at $E_c$. With the lateral field included, the total field of that profile is 0.7 % larger, and if its magnitude were held at $E_c$ instead, $R$ would rise by 4.1 %. Within about one pillar width of the anode the profile is an idealization: the contact removes the lateral field along its face, and the field is singular at one corner. The same weak singularity, with the potential varying as $r^{0.93}$ at distance $r$ from the corner, appears at one anode corner of a wide layer whose side walls pass no flux, so $E_c$ in (1) limits the field away from the edges. The punch-through optimum has $W=6.0$ µm, $N=2.02\times10^{16}$ cm⁻³ and $R=1.35$ mΩ cm².

Turning the normal through the mirror plane at fixed $E_c$ moves $R$ between 1.38 and 1.65 mΩ cm². This does not rank real wafer orientations, because $E_c$ may turn as well. A permitted field 10 % lower, from direction or from field crowding at an edge, multiplies $R$ by $0.9^{-3}=1.37$ at fixed voltage. That exceeds the whole 20 % span due to the two tensors.

## Beside a real diode

The doping, thickness and mobility lie in the usual range for kilovolt Ga$_2$O$_3$ diodes. The 3 MV/cm is a design limit, below common estimates of the avalanche field. One assumption that can fail is that the contact holds this field. A semiclassical (WKB) tunnelling integral with thermal electron supply, mass $0.28\,m_e$ and image lowering with optical permittivity 4 gives a leakage of order 10 A/cm² for a 1.2 eV barrier at 300 K. To hold that contact to 1 mA/cm², the field must fall to about 1.9 MV/cm, and $R$ rises by a factor of about 4 at the same $V_B$. With a 2.0 eV barrier the estimate is about $10^{-7}$ A/cm² at 3 MV/cm. These leakages are rough, since barrier, mass and band shape enter exponentially. The estimate uses a parabolic band; a two-band (Franz) dispersion with a 4.8 eV gap raises the value for 2.0 eV to about $10^{-5}$ A/cm², still below 1 mA/cm². For the 1.2 eV barrier, that dispersion, a mass between $0.25$ and $0.31\,m_e$, or an image permittivity of 10 moves the permitted field between about 1.75 and 2.0 MV/cm and the factor on $R$ between about 3 and 5.

The high barrier has a price in the on state. At 200 A/cm² ideal thermionic emission over 2.0 eV needs 1.75 V, while the drift layer drops 0.32 V. In this example the barrier, not $R$, dominates the conduction loss.

Further corrections act on the resistance itself:

- **Donor ionization.** With a donor level 0.05 eV below the band, 93 % of the donors are ionized at 300 K in equilibrium, which raises $R$ by 8 %.
- **Temperature.** If mobility falls as $T^{-1.5}$, operation at 425 K multiplies $R$ by 1.69 at fixed electron density.
- **Substrate.** A 200 µm substrate with $5\times10^{18}$ electrons per cm³ and 80 cm²/Vs adds 0.31 mΩ cm².
- **Self-heating.** The voltage drops at 200 A/cm² produce 427 W/cm². Conducted through that substrate at 0.15 W/(cm K), this heat gives a rise of about 57 K, or about 66 K if the conductivity falls as $T^{-1.2}$. With the mobility law above, a rise of 57 K raises $R$ by 30 %.

The on-state drift field is about 400 V/cm, low enough for the ohmic law. For this diode the difference between wide-layer and pillar components changes $R$ by only 2.0 % at the same normal peak field, while the permitted field, the contact and the temperature bring larger factors.
